# The Gilat-Raubenheimer density of states: one cube with a linear band: verification in Python

```python
# Gilat-Raubenheimer method (Hartree atomic units).
# Cube |q_i|<=b, linearised band E = Ec + v.q, w = (E-Ec)/|v|, l1>=l2>=l3 sorted
# |direction cosines| of v, L = l1 l2 l3, S(w) = area of the plane section.
# Claim: cube DOS = S/(Omega|v|) = (8b^3/Omega) B1*B2*B3, B_i unit boxes of half-width
# b|v_i|; S is piecewise quadratic with breaks w1..w4 (function area_gr).
# Example: simple-cubic band E = -2t sum cos(k_i a), offset N^3 mesh, beta = a b = pi/N.
import itertools
import numpy as np
import sympy as sp
from scipy.integrate import quad, trapezoid
from scipy.special import ellipkm1
from scipy.spatial import ConvexHull
from scipy.constants import physical_constants

HA_EV = physical_constants["Hartree energy in eV"][0]
SIGNS = list(itertools.product((1, -1), repeat=3))

def breaks(l1, l2, l3, b):
    return b*abs(l1-l2-l3), b*(l1-l2+l3), b*(l1+l2-l3), b*(l1+l2+l3)

def area_gr(w, l1, l2, l3, b):
    w = np.abs(w); L = l1*l2*l3
    w1, w2, w3, w4 = breaks(l1, l2, l3, b)
    hexa = (2*b*b*(l1*l2+l1*l3+l2*l3) - b*b - w*w)/L
    pent = (b*b*(l1*l2+l1*l3+3*l2*l3) + b*w*(l1-l2-l3) - (b*b+w*w)/2)/L
    trap = 2*b*(b*(l1+l2)-w)/(l1*l2)
    tri = (w4-w)**2/(2*L)
    return np.select([w >= w4, w >= w3, w >= w2, w >= w1, l1 >= l2+l3],
                     [0.0*w, tri, trap, pent, 4*b*b/l1 + 0.0*w], default=hexa)

def section(n, w, M):
    """Polygon cut by plane n.q=w from the cell with edge vectors M (rows): points, area."""
    pts = []
    for s in SIGNS:
        for i in range(3):
            if s[i] < 0:
                p = 0.5*np.array(s) @ M
                dn = n @ M[i]
                if abs(dn) > 1e-14:
                    u = (w - n @ p)/dn
                    if 0 <= u <= 1:
                        x = p + u*M[i]
                        if all(np.linalg.norm(x-y) > 1e-12 for y in pts):
                            pts.append(x)
    if len(pts) < 3:
        return np.array(pts), 0.0
    P = np.array(pts); c = P.mean(0)
    e1 = np.cross(n, np.eye(3)[np.argmin(abs(n))]); e1 /= np.linalg.norm(e1)
    e2 = np.cross(n, e1)
    P = P[np.argsort(np.arctan2((P-c) @ e2, (P-c) @ e1))]
    return P, 0.5*abs(np.sum(np.cross(P-c, np.roll(P, -1, 0)-c) @ n))

def conv3(x, a1, a2, a3):
    """Convolution of three unit-area boxes by overlap length and quadrature."""
    ov = lambda y: max(0.0, min(a1, x-y+a2) - max(-a1, x-y-a2))
    pts = [p for p in (x-a1-a2, x-a1+a2, x+a1-a2, x+a1+a2) if -a3 < p < a3]
    return quad(ov, -a3, a3, points=pts or None, epsabs=1e-16)[0]/(8*a1*a2*a3)

# ---- symbolic: corner sum -> closed pieces, smoothness, moments
b_, w_, x1, x2, x3 = sp.symbols("b w l1 l2 l3", positive=True)
n2 = x1**2 + x2**2 + x3**2
PAR = 4*b_**2*x2*x3
HEX = 2*b_**2*(x1*x2+x1*x3+x2*x3) - b_**2*n2 - w_**2
PEN = b_**2*(x1*x2+x1*x3+3*x2*x3) + b_*w_*(x1-x2-x3) - (b_**2*n2+w_**2)/2
TRA = 2*b_*x3*(b_*(x1+x2)-w_)
TRI = (b_*(x1+x2+x3)-w_)**2/2
for core, sg, num in ((PAR, 1, (9, 4, 2)), (HEX, -1, (9, 7, 4))):
    edges = [0, sg*b_*(x1-x2-x3), b_*(x1-x2+x3), b_*(x1+x2-x3), b_*(x1+x2+x3)]
    pieces = [core, PEN, TRA, TRI]
    sub = {x1: num[0], x2: num[1], x3: num[2], b_: 1}
    m0 = m2 = 0
    for j, P in enumerate(pieces):
        wm = (edges[j]+edges[j+1]).subs(sub)/2
        tot = 0
        for s in SIGNS:
            h = b_*(s[0]*x1+s[1]*x2+s[2]*x3)
            if h.subs(sub) > wm:
                tot += s[0]*s[1]*s[2]*(h-w_)**2/2
        assert sp.expand(tot-P) == 0
        d = P - (pieces[j+1] if j < 3 else 0)
        assert sp.expand(d.subs(w_, edges[j+1])) == 0
        assert sp.expand(sp.diff(d, w_).subs(w_, edges[j+1])) == 0
        for k in (0, 2):
            F = sp.integrate(sp.expand(P*w_**k), w_)
            val = 2*(F.subs(w_, edges[j+1]) - F.subs(w_, edges[j]))
            if k == 0: m0 += val
            else: m2 += val
    assert sp.diff(core, w_).subs(w_, 0) == 0
    assert sp.expand(m0 - 8*b_**3*x1*x2*x3) == 0
    assert sp.expand(m2 - 8*b_**5*n2*x1*x2*x3/3) == 0
assert [sp.diff(P, w_, 2) for P in (PAR, HEX, PEN, TRA, TRI)] == [0, -2, -1, 0, 1]

# ---- random directions: area, shape, convolution, volume against geometry
rng = np.random.default_rng(1)
bb = 0.7; Mc = 2*bb*np.eye(3); corners = bb*np.array(SIGNS, float)
errA = errC = errV = 0.0; cases = set()
for _ in range(200):
    n = rng.normal(size=3); n /= np.linalg.norm(n)
    l = np.sort(abs(n))[::-1]; e = (0.0,) + breaks(*l, bb)
    assert all(e[j] <= e[j+1] for j in range(4))
    par = bool(l[0] >= l[1]+l[2]); cases.add(par)
    for j in range(4):
        if e[j+1]-e[j] < 1e-3:
            continue
        w = rng.choice([-1, 1])*(e[j] + rng.uniform(0.05, 0.95)*(e[j+1]-e[j]))
        P, A = section(n, w, Mc); S = float(area_gr(w, *l, bb))
        assert len(P) == [4 if par else 6, 5, 4, 3][j]
        errA = max(errA, abs(A-S))
        errC = max(errC, abs(8*bb**3*conv3(w, *(bb*l)) - S))
        V = 8*bb**3 - sum(np.prod(s)*max(bb*np.dot(s, l)-w, 0)**3 for s in SIGNS)/(6*l.prod())
        errV = max(errV, abs(V - ConvexHull(np.vstack([P, corners[corners @ n < w]])).volume))
assert cases == {True, False} and errA < 1e-9 and errC < 1e-9 and errV < 1e-8
print(f"random cuts, max error: area {errA:.1e}, convolution {errC:.1e}, volume {errV:.1e}")

# ---- degenerate directions and a skew cell
for w in (0.1, 0.5, 1.1):
    lim = 4/0.8 if w < 0.2 else 2*(1.4-w)/0.48
    assert abs(section(np.array([0.8, 0.6, 0.0]), w, 2*np.eye(3))[1] - lim) < 1e-12
    assert abs(float(area_gr(w, 0.8, 0.6, 1e-5, 1.0)) - lim) < 1e-7
assert abs(section(np.array([1.0, 0, 0]), 0.9, 2*np.eye(3))[1] - 4) < 1e-12
Ms = np.array([[-.1, .12, .1], [.1, -.1, .13], [.11, .1, -.1]]); vs = np.array([.5, -.3, .2])
hs = abs(Ms @ vs)/2; sv = np.linalg.norm(vs)
for f in (0.0, 0.2, 0.5, 0.7, 0.95):
    x = f*hs.sum()
    assert abs(section(vs/sv, x/sv, Ms)[1]/sv - abs(np.linalg.det(Ms))*conv3(x, *hs)) < 1e-11

# ---- model band
t, a = 0.05, 6.0
Omega = (2*np.pi/a)**3
band = lambda k: -2*t*np.cos(a*k).sum(-1)
vel = lambda k: 2*t*a*np.sin(a*k)
print(f"t = {t} Ha, a = {a} bohr, Omega = {Omega:.6f} bohr^-3, 1 Ha = {HA_EV:.6f} eV")
N0 = 16; b0 = np.pi/(N0*a)
print(f"N = {N0}: b = {b0:.6f} bohr^-1, beta = {a*b0:.6f}, cube weight = {8*b0**3/Omega:.4e}")
xg, wg = np.polynomial.legendre.leggauss(8)
G = np.array(list(itertools.product(xg, repeat=3)))
W = np.array([np.prod(p) for p in itertools.product(wg/2, repeat=3)])
for idx in ((7, 5, 3), (7, 3, 1)):
    kc = b0*np.array(idx, float); Ec = band(kc); v = vel(kc); sp_ = np.linalg.norm(v)
    h = 1e-4; I3 = np.eye(3)
    assert np.allclose([(band(kc+h*u)-band(kc-h*u))/(2*h) for u in I3], v, rtol=1e-6)
    trH = sum(band(kc+h*u)+band(kc-h*u)-2*Ec for u in I3)/h**2
    assert abs(trH/(-a*a*Ec) - 1) < 1e-6
    l = np.sort(abs(v))[::-1]/sp_; e = (0.0,) + breaks(*l, b0)
    print(f"cube k a = {idx} beta: Ec = {Ec:.6f} Ha, |v| = {sp_:.6f} Ha bohr")
    print("  v (Ha bohr) =", " ".join(f"{x:.6f}" for x in v))
    print("  l =", " ".join(f"{x:.6f}" for x in l), f" L = {l.prod():.6f}, l1-l2-l3 = {l[0]-l[1]-l[2]:.6f}")
    print("  box half-widths (Ha) =", " ".join(f"{x:.6f}" for x in b0*l*sp_))
    print("  w1..w4 (bohr^-1) =", " ".join(f"{x:.6f}" for x in e[1:]))
    print("  |v| w1..w4 (Ha) =", " ".join(f"{x*sp_:.6f}" for x in e[1:]))
    for j in range(4):
        w = (e[j]+e[j+1])/2; P, A = section(v/sp_, w, 2*b0*I3); S = float(area_gr(w, *l, b0))
        gc = S/(Omega*sp_); gconv = 8*b0**3/Omega*conv3(w*sp_, *(b0*abs(v)))
        assert abs(A/S-1) < 1e-10 and abs(gconv/gc-1) < 1e-9
        print(f"  w {w:.6f}: {len(P)}-gon, S {S:.6e}, clip {A:.6e} bohr^-2, g_c {gc:.6e} /Ha")
    for bt in (b0, b0/2, b0/4):
        Et = band(kc+bt*G); El = Ec + bt*G @ v
        d1, d2 = W @ (Et-El), W @ (Et**2-El**2)
        assert abs(d1/(bt*bt*trH/6)-1) < 0.2*(a*bt)**2 + 1e-5
        assert abs(d2/(Ec*bt*bt*trH/3)-1) < 0.2*(a*bt)**2 + 1e-5
        if bt == b0:
            print(f"  trH = {trH:.5f} Ha bohr^2; mean shift {d1:.5e}, b^2 trH/6 = {bt*bt*trH/6:.5e} Ha")

def mesh(N):
    b = np.pi/(N*a); k1 = b*(2*np.arange(N//2)+1)
    k = np.stack(np.meshgrid(k1, k1, k1, indexing="ij"), -1).reshape(-1, 3)
    v = vel(k); s = np.linalg.norm(v, axis=1)
    return b, band(k), s, np.sort(abs(v), axis=1)[:, ::-1]/s[:, None]

def dos_gr(Es, N):
    b, Ec, s, l = mesh(N)
    l1, l2, l3 = (np.ascontiguousarray(l[:, i]) for i in range(3))
    return np.array([8*np.sum(area_gr((E-Ec)/s, l1, l2, l3, b)/s)/Omega for E in Es])

g2 = lambda x: ellipkm1(max((x/4)**2, 1e-300))/(2*np.pi**2)   # square lattice, t=1
for x in (0.5, 2.0, 3.5):
    direct = quad(lambda u: 1/(np.pi**2*np.sqrt((2+u)*(2+x-u))), x-2, 2,
                  weight="alg", wvar=(-0.5, -0.5))[0]
    assert abs(direct-g2(x)) < 1e-9

def dos_ref(E):
    x = -abs(E)/t
    cuts = [0.0, np.arccos(max(-1.0, (-4-x)/2))]
    if x > -2:
        cuts.insert(1, np.arccos(-x/2))
    return sum(quad(lambda th: g2(x+2*np.cos(th)), p, q, limit=200, epsabs=1e-9)[0]
               for p, q in zip(cuts[:-1], cuts[1:]))/(np.pi*t)

xq, wq = np.polynomial.legendre.leggauss(24); ph = np.pi*(xq+1)/2
r0 = r2 = 0.0
for cen, mult in ((-4*t, 2), (0.0, 1)):
    Eq = cen - 2*t*np.cos(ph); jac = mult*wq*np.pi/2*2*t*np.sin(ph)
    gq = np.array([dos_ref(E) for E in Eq]); r0 += jac @ gq; r2 += jac @ (gq*Eq**2)
assert abs(r0-1) < 1e-5 and abs(r2/(6*t*t)-1) < 1e-5
print(f"reference DOS: norm {r0:.7f}, <E^2> = {r2:.8f} Ha^2, 6t^2 = {6*t*t:.8f} Ha^2")

Eg = np.linspace(-7*t, 7*t, 6001)
for N in (8, 16):
    g = dos_gr(Eg, N); be = np.pi/N
    n0, mm = trapezoid(g, Eg), trapezoid(g*Eg**2, Eg)
    assert abs(n0-1) < 1e-6 and abs(mm/(6*t*t*(1+be*be/3))-1) < 1e-6
    b, Ec, s, l = mesh(N); low = np.min(Ec - b*s*l.sum(1)); lowf = -6*t*(np.cos(be)+be*np.sin(be))
    assert abs(low-lowf) < 1e-12 and low < -6*t
    assert g[Eg < low].max() == 0 and g[(Eg > low) & (Eg < -6*t)].min() > 0
    print(f"N={N}: norm {n0:.7f}, <E^2> {mm:.8f}, formula {6*t*t*(1+be*be/3):.8f} Ha^2")
    print(f"  lower edge {low:.6f} Ha, true {-6*t:.6f} Ha, spill {-6*t-low:.6f} Ha = {(-6*t-low)*HA_EV:.4f} eV")

Es = t*np.array([-5.0, -4.0, -3.0, -1.0, 0.0])
ref = np.array([dos_ref(E) for E in Es]); ga, gb = dos_gr(Es, 16), dos_gr(Es, 64)
assert np.all(abs(gb/ref-1) < 0.01)
for E, p, q, r in zip(Es, ga, gb, ref):
    print(f"E {E:+.2f} Ha: g N16 {p:.5f}, N64 {q:.5f}, ref {r:.5f} /Ha; N64 {q/HA_EV:.5f}, ref {r/HA_EV:.5f} /eV")
Ew = t*np.linspace(-5.5, -2.5, 61); refw = np.array([dos_ref(E) for E in Ew])
rms = [np.sqrt(np.mean((dos_gr(Ew, N)/refw-1)**2)) for N in (16, 32, 64)]
assert rms[0] > rms[1] > rms[2] and rms[0]/rms[2] > 5
print(f"window {Ew[0]:.3f}..{Ew[-1]:.3f} Ha, {len(Ew)} energies")
print("rms relative error N=16,32,64:", " ".join(f"{x:.3e}" for x in rms))
print(f"observed order in b, N=16 to 64: {np.log(rms[0]/rms[2])/np.log(4):.2f}")
print("all tests passed")
```

Printed output:

```
random cuts, max error: area 5.1e-14, convolution 5.1e-14, volume 5.9e-12
t = 0.05 Ha, a = 6.0 bohr, Omega = 1.148381 bohr^-3, 1 Ha = 27.211386 eV
N = 16: b = 0.032725 bohr^-1, beta = 0.196350, cube weight = 2.4414e-04
cube k a = (7, 5, 3) beta: Ec = -0.158213 Ha, |v| = 0.840416 Ha bohr
  v (Ha bohr) = 0.588471 0.498882 0.333342
  l = 0.700215 0.593613 0.396640  L = 0.164866, l1-l2-l3 = -0.290038
  box half-widths (Ha) = 0.019258 0.016326 0.010909
  w1..w4 (bohr^-1) = 0.009491 0.016469 0.029360 0.055320
  |v| w1..w4 (Ha) = 0.007977 0.013840 0.024675 0.046492
  w 0.004746: 6-gon, S 5.434630e-03, clip 5.434630e-03 bohr^-2, g_c 5.631058e-03 /Ha
  w 0.012980: 5-gon, S 4.586222e-03, clip 4.586222e-03 bohr^-2, g_c 4.751986e-03 /Ha
  w 0.022914: 4-gon, S 3.058836e-03, clip 3.058836e-03 bohr^-2, g_c 3.169394e-03 /Ha
  w 0.042340: 3-gon, S 5.109622e-04, clip 5.109622e-04 bohr^-2, g_c 5.294303e-04 /Ha
  trH = 5.69567 Ha bohr^2; mean shift 1.01464e-03, b^2 trH/6 = 1.01660e-03 Ha
cube k a = (7, 3, 1) beta: Ec = -0.200735 Ha, |v| = 0.686380 Ha bohr
  v (Ha bohr) = 0.588471 0.333342 0.117054
  l = 0.857355 0.485653 0.170539  L = 0.071008, l1-l2-l3 = 0.201164
  box half-widths (Ha) = 0.019258 0.010909 0.003831
  w1..w4 (bohr^-1) = 0.006583 0.017745 0.038369 0.049531
  |v| w1..w4 (Ha) = 0.004518 0.012180 0.026336 0.033997
  w 0.003292: 4-gon, S 4.996391e-03, clip 4.996391e-03 bohr^-2, g_c 6.338788e-03 /Ha
  w 0.012164: 5-gon, S 4.777079e-03, clip 4.777079e-03 bohr^-2, g_c 6.060552e-03 /Ha
  w 0.028057: 4-gon, S 2.498196e-03, clip 2.498196e-03 bohr^-2, g_c 3.169394e-03 /Ha
  w 0.043950: 3-gon, S 2.193124e-04, clip 2.193124e-04 bohr^-2, g_c 2.782358e-04 /Ha
  trH = 7.22644 Ha bohr^2; mean shift 1.28734e-03, b^2 trH/6 = 1.28982e-03 Ha
reference DOS: norm 1.0000000, <E^2> = 0.01500000 Ha^2, 6t^2 = 0.01500000 Ha^2
N=8: norm 1.0000000, <E^2> 0.01577106, formula 0.01577106 Ha^2
  lower edge -0.322248 Ha, true -0.300000 Ha, spill 0.022248 Ha = 0.6054 eV
N=16: norm 1.0000000, <E^2> 0.01519277, formula 0.01519277 Ha^2
  lower edge -0.305727 Ha, true -0.300000 Ha, spill 0.005727 Ha = 0.1558 eV
E -0.25 Ha: g N16 0.58759, N64 0.58057, ref 0.58023 /Ha; N64 0.02134, ref 0.02132 /eV
E -0.20 Ha: g N16 0.97175, N64 0.96791, ref 0.96764 /Ha; N64 0.03557, ref 0.03556 /eV
E -0.15 Ha: g N16 1.48431, N64 1.47593, ref 1.47551 /Ha; N64 0.05424, ref 0.05422 /eV
E -0.05 Ha: g N16 2.85479, N64 2.86269, ref 2.86322 /Ha; N64 0.10520, ref 0.10522 /eV
E +0.00 Ha: g N16 2.82841, N64 2.85210, ref 2.85346 /Ha; N64 0.10481, ref 0.10486 /eV
window -0.275..-0.125 Ha, 61 energies
rms relative error N=16,32,64: 1.668e-02 3.393e-03 7.112e-04
observed order in b, N=16 to 64: 2.28
all tests passed
```
